# Kinks on a screw dislocation: energy, pair enthalpy and their limits

A straight screw dislocation in a periodic crystal lies in a valley of its line energy. It advances by throwing a short segment into the next valley, which creates two kinks of opposite sign. This page derives the kink energy $E_k$ and the activation enthalpy $H(\tau)$ of the pair, with numbers for a model of a Ta single crystal.

## Model and conventions

The line runs along $x$ and is displaced by $y(x)$ in its glide plane. Its enthalpy, for small slopes, is

$$E[y]=\int\left[\tfrac{T}{2}y'^2+V(y)-\tau b\,y\right]dx,\qquad V(y)=\frac{hb\tau_P}{2\pi}\left(1-\cos\frac{2\pi y}{h}\right).$$

Here $T$ is the line tension, $b$ the Burgers vector length, $h$ the valley period and $\tau\ge 0$ the resolved shear stress. The steepest slope of $V$ is $b\tau_P$, so valleys vanish at the Peierls stress $\tau_P$. The barrier height is $V_m=hb\tau_P/\pi$.

In an isotropic medium with shear modulus $\mu$ and Poisson ratio $\nu$, a straight line at angle $\beta$ to its Burgers vector has energy per length

$$W(\beta)=\frac{\mu b^2}{4\pi}\left(\cos^2\beta+\frac{\sin^2\beta}{1-\nu}\right)\Lambda,\qquad \Lambda=\ln\frac{R}{r},$$

with inner and outer cut-offs $r$ and $R$. The tension is $T=W+W''$ at $\beta=0$:

$$T=K\Lambda,\qquad K=\frac{\mu b^2}{4\pi}\,\frac{1+\nu}{1-\nu}.$$

**Ta inputs.** The room-temperature constants compiled by D. N. Blaschke are $C_{11}$ = 260.2 GPa, $C_{12}$ = 154.4 GPa and $C_{44}$ = 82.55 GPa. Their Voigt averages, $\mu=(C_{11}-C_{12}+3C_{44})/5$ and $B=(C_{11}+2C_{12})/3$, define the isotropic medium: $\mu$ = 70.7 GPa and $\nu=(3B-2\mu)/(6B+2\mu)$ = 0.334. We assume $b$ = 0.29 nm, $\tau_P$ = 400 MPa and $\Lambda$ = 3. For a bcc $\tfrac12\langle111\rangle$ screw, neighbouring close-packed rows are $h=2\sqrt2\,b/3$ = 0.273 nm apart. All energies, lengths and stresses below belong to this model.

## Dimensional analysis

The quantities $T$, $h$, $b\tau_P$ and $b\tau$ contain two independent dimensions, force and length. They leave two groups:

$$v=\frac{V_m}{T}=\frac{hb\tau_P}{\pi T},\qquad s=\frac{\tau}{\tau_P}.$$

Hence an energy must be $hT$ times a function of $v$ and $s$. The small-slope form fixes the dependence on $v$. Set $y=h\varphi/2\pi$ and $x=w\xi$ with $w=\sqrt{Th/(2\pi b\tau_P)}$:

$$E=\frac{hb\tau_P w}{2\pi}\int\left[\tfrac12\varphi'^2+1-\cos\varphi-s\varphi\right]d\xi .$$

The integral contains $s$ alone, so $H=2E_k\,g(s)$ and $E_k\propto h^{3/2}(Tb\tau_P)^{1/2}$. Long-range attraction between kinks will add a third group, $\Lambda$.

## Kink energy: small and large $v$

At $\tau=0$ a kink joins two valleys. Its first integral is $\tfrac T2y'^2=V$, so its energy is

$$E_k=\int_0^h\sqrt{2TV}\,dy=\frac{2h}{\pi}\sqrt{\frac{2Thb\tau_P}{\pi}} .$$

The model gives $T$ = 17.8 eV/nm, $w$ = 1.03 nm and $E_k$ = 0.260 eV.

To see where the small-slope form ends, take an auxiliary line whose energy per length, $T+V$, does not depend on orientation. Then $E=\int[(T+V)\sqrt{1+y'^2}-T]\,dx$. The first integral $(T+V)/\sqrt{1+y'^2}=T$ turns this into

$$E_k=\int_0^h\sqrt{2TV+V^2}\,dy .$$

- **Small $v$.** Expanding the root gives a factor $1+V/4T$ in the integrand. Weighted with $\sin(\pi y/h)$, the mean of $\sin^2(\pi y/h)$ is $2/3$, so $E_k=\frac{2}{\pi}hT\sqrt{2v}\,(1+v/6+\dots)$.
- **Large $v$.** The integrand is $\sqrt{(T+V)^2-T^2}$. It falls short of $T+V$ by at most $T^2/(T+V)$, whose mean is $T/\sqrt{1+v}$ and tends to zero. Thus $E_k\to hT(v/2+1)$.
- **Crossover.** The leading terms $\frac2\pi\sqrt{2v}$ and $v/2$ meet at $v=32/\pi^2$ = 3.24.

The Ta model has $v$ = 0.00355. The correction $v/6$ is 0.0592 percent.

## Pair enthalpy in the line-tension model

Under stress the straight line rests at $\varphi_0=\arcsin s$. The activated line leaves $\varphi_0$, turns at $\varphi_1$ and returns. With

$$F(\varphi)=\cos\varphi_0-\cos\varphi-s(\varphi-\varphi_0),\qquad F(\varphi_1)=0,$$

the first integral is $\tfrac12\varphi'^2=F$, and

$$g(s)=\frac{1}{4\sqrt2}\int_{\varphi_0}^{\varphi_1}\sqrt F\,d\varphi .$$

### Low stress, local tension alone

Since $F$ vanishes at $\varphi_1$ and is stationary at $\varphi_0$,

$$g'(s)=-\frac{1}{8\sqrt2}\int_{\varphi_0}^{\varphi_1}\frac{\varphi-\varphi_0}{\sqrt F}\,d\varphi .$$

Put $\psi=2\pi-\varphi$. Near the turning point $F\approx\psi^2/2-2\pi s$, which vanishes at $\psi_1=2\sqrt{\pi s}$. Split the integral at $m$ with $\psi_1\ll m\ll1$:

- inner part: $2\sqrt2\,\pi\ln(2m/\psi_1)$;
- outer part, where $F\approx2\sin^2(\psi/2)$: $2\sqrt2\,\pi\ln(4/m)$.

The split point cancels in the sum, so $g'=-\frac{\pi}{8}\ln\frac{16}{\pi s}$. Integration from $g(0)=1$ gives

$$g(s)\simeq1-\frac{\pi s}{8}\ln\frac{16e}{\pi s}.$$

### Near the Peierls stress

Let $\delta=1-s$ and $\varphi=\pi/2+u_0z$ with $\cos u_0=s$. Expansion in $u_0$ gives

$$F=\frac{u_0^3}{6}(z+1)^2(2-z)+\frac{u_0^5}{120}(z^5-5z-4)+\dots$$

The first term is a cubic well. It contributes $\frac{6\sqrt2}{5}u_0^{5/2}$ to $\int\sqrt F\,d\varphi$. To first order the second term contributes $-\frac{\sqrt2}{50}u_0^{9/2}$. With $u_0^2=2\delta(1+\delta/6+\dots)$,

$$\frac{H}{2E_k}=\frac{3}{10}(2\delta)^{5/4}\left(1+\frac{7\delta}{40}+\dots\right).$$

The power $5/4$ has a simple origin: the well depth scales as $\delta^{3/2}$ and the excursion as $\delta^{1/2}$, and $H$ is the root of the depth times the excursion.

## Low stress with elastic attraction

For small slopes the elastic self-energy of the screw is $\frac K4\iint y'(x)y'(x')/|x-x'|\,dx\,dx'$. A uniform slope, with separations from $r$ to $R$, returns $\frac12K\Lambda y'^2$, which is the tension term. Two opposite kinks of height $h$ at distance $L>R$ add the cross term $-A/L$:

$$A=\frac{Kh^2}{2}=\frac{\mu b^2h^2}{8\pi}\,\frac{1+\nu}{1-\nu}.$$

For well-separated kinks the enthalpy is $2E_k-A/L-\tau bhL$. Its maximum lies at $L^*=\sqrt{A/(\tau bh)}$, where

$$H=2E_k-2\sqrt{A\tau bh}.$$

In scaled form,

$$\frac{H}{2E_k}=1-\sqrt{\frac{s}{s_0}},\qquad s_0=\frac{16\Lambda}{\pi^3},\qquad \frac{L^*}{w}=\sqrt{\frac{\pi}{\Lambda s}} .$$

The activation volume $-dH/d\tau$ equals $bhL^*$ and grows as $\tau^{-1/2}$. At $s$ = 0.01 the model has $L^*$ = 10.6 nm and an activation volume of 34.4 $b^3$.

**Leading correction.** Keep the unstressed kink shape $y=\frac{2h}{\pi}\arctan e^{x/w}$. Its slope is a distribution of variance $\pi^2w^2/4$. Averaging $1/L$ over two such kinks multiplies it by $1+\pi^2w^2/(2L^2)$. Evaluated at $L^*$, this gives

$$\frac{H}{2E_k}=1-\sqrt{\frac{s}{s_0}}\left(1+\frac{\pi\Lambda s}{4}+\dots\right).$$

## Where the crossovers lie

The leading elastic law would reach $H=0$ at $s_0$ = 1.55, which is above 1. The valleys already vanish at $s=1$, so this law must give way earlier. Two measures locate the change:

1. The elastic correction equals its leading term at $s=4/(\pi\Lambda)$ = 0.424.
2. The elastic reduction $\sqrt{s/s_0}$ equals the local one, $\frac{\pi s}{8}\ln\frac{16e}{\pi s}$, at $s_c$ = 0.270, or 108 MPa. Their ratio, local to elastic, is proportional to $\sqrt s\ln(16e/\pi s)$. This rises throughout $0<s<1$, so there is one crossing, and the elastic reduction is the larger one below it.

The table evaluates $g$ by integration and compares the expansions, each with its leading correction. The last column includes elastic attraction and is given for the two lowest stresses.

| $s$ | $\tau$ (MPa) | $g$, integral | $2E_kg$ (eV) | low-stress, local | near $\tau_P$ | low-stress, elastic |
|---|---|---|---|---|---|---|
| 0.01 | 4.00 | 0.972 | 0.506 | 0.972 | 0.827 | 0.918 |
| 0.1 | 40.0 | 0.804 | 0.419 | 0.806 | 0.724 | 0.686 |
| 0.5 | 200 | 0.333 | 0.174 | 0.348 | 0.326 | – |
| 0.9 | 360 | 0.0409 | 0.0213 | 0.0340 | 0.0408 | – |

At $s$ = 0.1 the local low-stress expansion is closer to the integral than the expansion about $\tau_P$. At $s$ = 0.9 the order is reversed.

## Consequence for the yield stress

Let pairs nucleate at a rate $\nu_0e^{-H/k_B\theta}$ at temperature $\theta$, with constant $\nu_0$. A prescribed rate $\dot n$ then requires $H=ck_B\theta$, where $c=\ln(\nu_0/\dot n)$. We assume $c$ = 25. The stress falls to zero at

$$\theta_0=\frac{2E_k}{ck_B},$$

which is 242 K in the model. Write $t=\theta/\theta_0$ and invert the two limiting laws.

**Cold limit, $t\ll1$:**

$$\frac{\tau}{\tau_P}=1-\delta_1\left(1-\frac{7\delta_1}{50}+\dots\right),\qquad \delta_1=\frac12\left(\frac{10t}{3}\right)^{4/5}.$$

**Warm limit, $1-t\ll1/\Lambda$:**

$$\frac{\tau}{\tau_P}=s_0(1-t)^2\left[1-\frac{8\Lambda^2}{\pi^2}(1-t)^2+\dots\right].$$

At $t$ = 0.05 the cold law gives 353 MPa. At $t$ = 0.95 the warm law gives 1.52 MPa. The stress thus leaves $\tau_P$ as $\theta^{4/5}$ and reaches zero quadratically.